# The Restricted Hartree-Fock Nuclear Gradient Without Orbital Response Equations: test program

```python
# Result under test: the closed-shell RHF nuclear gradient
#   E^x = tr(P h^x) + 1/2 tr(P G^x(P)) - tr(W S^x) + Vnn^x
# P: density matrix (two electrons per occupied orbital); h: core Hamiltonian;
# G(P): Coulomb minus half exchange; S: overlap; F = h + G(P): Fock matrix;
# W = 2 sum_i e_i C_i C_i^T: energy-weighted density; Vnn: nuclear repulsion.
# The superscript x is a derivative with respect to one nuclear coordinate;
# on integrals it is taken at fixed orbital coefficients.
# Example: bent C2H2, RHF/6-31G, atomic units.
import numpy as np
from scipy.linalg import expm
from scipy.constants import value
from pyscf import gto, scf, lib

lib.num_threads(1)
symbols = ["C", "C", "H", "H"]
labels = ["C1", "C2", "H1", "H2"]
coords = np.array([[0.0, 0.0, 0.0], [0.0, 0.0, 2.3],
                   [0.3, 0.0, -2.0], [0.2, 0.0, 4.4]])
step = 0.005
offsets = (-2, -1, 1, 2)
atom_sel, axis_sel = 1, 2


def build(positions):
    return gto.M(atom=[(s, tuple(r)) for s, r in zip(symbols, positions)],
                 basis="6-31g", unit="Bohr", verbose=0)


def run_scf(molecule, guess=None):
    mf = scf.RHF(molecule)
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-8
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def integrals(molecule):
    core = molecule.intor("int1e_kin") + molecule.intor("int1e_nuc")
    return molecule.intor("int1e_ovlp"), core, molecule.intor("int2e")


def two_electron(eri, density):
    coulomb = np.einsum("mnls,ls->mn", eri, density)
    exchange = np.einsum("mlns,ls->mn", eri, density)
    return coulomb - 0.5 * exchange


def displaced(atom, axis, k):
    positions = coords.copy()
    positions[atom, axis] += k * step
    return build(positions)


def difference(v):
    # five-point central first derivative, error of fourth order in step
    return (v[0] - 8 * v[1] + 8 * v[2] - v[3]) / (12 * step)


mol = build(coords)
charges = mol.atom_charges()
mf = run_scf(mol)
C, eps = mf.mo_coeff, mf.mo_energy
nocc = mol.nelectron // 2
nbas = C.shape[0]
Co = C[:, :nocc]
P = 2 * Co @ Co.T
W = 2 * (Co * eps[:nocc]) @ Co.T
S, hcore, eri = integrals(mol)
F = hcore + two_electron(eri, P)
assert np.allclose(W, 0.5 * P @ F @ P, atol=1e-6)

# Derivative integrals; the raw integrals carry the electron gradient on the
# first function, and moving a basis function's centre reverses the sign.
ip_overlap = mol.intor("int1e_ipovlp")
ip_core = mol.intor("int1e_ipkin") + mol.intor("int1e_ipnuc")
ip_eri = mol.intor("int2e_ip1")
slices = mol.aoslice_by_atom()


def derivative_integrals(atom, axis):
    rows = slice(slices[atom][2], slices[atom][3])

    def moving_basis(raw):
        part = np.zeros((nbas, nbas))
        part[rows] = -raw[axis][rows]
        return part + part.T

    with mol.with_rinv_at_nucleus(atom):
        attraction = -charges[atom] * mol.intor("int1e_iprinv")[axis]
    part = np.zeros_like(eri)
    part[rows] = -ip_eri[axis][rows]
    part = part + part.transpose(1, 0, 2, 3)
    return (moving_basis(ip_overlap), moving_basis(ip_core),
            attraction + attraction.T, part + part.transpose(2, 3, 0, 1))


def repulsion_derivative(atom, axis):
    total = 0.0
    for other in range(len(symbols)):
        if other != atom:
            d = coords[atom] - coords[other]
            total -= (charges[atom] * charges[other] * d[axis]
                      / np.linalg.norm(d) ** 3)
    return total


deriv = {(a, k): derivative_integrals(a, k)
         for a in range(4) for k in range(3)}


def gradient_terms(density, weighted):
    # last index: core basis motion, core operator, two-electron,
    # energy-weighted overlap, nuclear repulsion
    terms = np.zeros((4, 3, 5))
    for (a, k), (dS, dh_basis, dh_oper, dg) in deriv.items():
        terms[a, k] = [np.sum(density * dh_basis),
                       np.sum(density * dh_oper),
                       0.5 * np.sum(density * two_electron(dg, density)),
                       -np.sum(weighted * dS),
                       repulsion_derivative(a, k)]
    return terms


terms = gradient_terms(P, W)
gradient = terms.sum(axis=2)

# Independent derivative: energies of separately converged SCF solutions.
numerical = np.zeros((4, 3))
for a in range(4):
    for k in range(3):
        runs = [run_scf(displaced(a, k, m), P) for m in offsets]
        numerical[a, k] = difference([r.e_tot for r in runs])
        if (a, k) == (atom_sel, axis_sel):
            dP = difference([np.asarray(r.make_rdm1()) for r in runs])
max_error = np.max(np.abs(gradient - numerical))
assert max_error < 1e-7

# Derivative integrals against differences of the integrals themselves.
dS, dh_basis, dh_oper, dg = deriv[atom_sel, axis_sel]
shifted = [integrals(displaced(atom_sel, axis_sel, m)) for m in offsets]
analytic = (dS, dh_basis + dh_oper, dg)
integral_errors = [np.max(np.abs(difference([s[n] for s in shifted])
                                 - analytic[n])) for n in range(3)]
assert max(integral_errors) < 1e-7

# Response of the converged density, resolved in the reference orbitals.
dP_mo = C.T @ S @ dP @ S @ C
dS_occ = Co.T @ dS @ Co
assert np.allclose(dP_mo[:nocc, :nocc], -2 * dS_occ, atol=1e-6)
assert np.max(np.abs(dP_mo[nocc:, nocc:])) < 1e-6
U_vo = dP_mo[nocc:, :nocc] / 2
F_vo = (C.T @ F @ C)[nocc:, :nocc]
assert np.max(np.abs(U_vo)) > 1e-3
assert np.max(np.abs(F_vo)) < 1e-6
response_trace = np.sum(F * dP)
sel = terms[atom_sel, axis_sel]
assert abs(response_trace - sel[3]) < 1e-6

# Translation and rotation of the whole molecule leave the energy unchanged.
net = np.max(np.abs(gradient.sum(axis=0)))
torque = np.max(np.abs(np.cross(coords, gradient).sum(axis=0)))
assert net < 1e-7 and torque < 1e-6
hellmann = terms[:, :, 1] + terms[:, :, 4]
assert np.max(np.abs(hellmann - gradient)) > 1e-2

# Non-stationary orbitals: orders of the energy and gradient errors.
rng = np.random.default_rng(7)
block = rng.normal(size=(nbas - nocc, nocc))
block /= np.linalg.norm(block)
generator = np.zeros((nbas, nbas))
generator[nocc:, :nocc] = block
generator[:nocc, nocc:] = -block.T
angles = (4e-4, 2e-4)
energy_errors, gradient_errors = [], []
for t in angles:
    rotated = (C @ expm(t * generator))[:, :nocc]
    Pt = 2 * rotated @ rotated.T
    Gt = two_electron(eri, Pt)
    Et = np.sum(Pt * hcore) + 0.5 * np.sum(Pt * Gt) + mol.energy_nuc()
    Wt = 0.5 * Pt @ (hcore + Gt) @ Pt
    energy_errors.append(Et - mf.e_tot)
    gradient_errors.append(np.linalg.norm(
        gradient_terms(Pt, Wt).sum(axis=2) - gradient))
energy_ratio = energy_errors[0] / energy_errors[1]
gradient_ratio = gradient_errors[0] / gradient_errors[1]
assert abs(energy_ratio - 4) < 0.1
assert abs(gradient_ratio - 2) < 0.1

print("C2H2, RHF/6-31G; coordinates x, y, z in bohr")
for name, r in zip(labels, coords):
    print(f"{name}: {r[0]:.2f} {r[1]:.2f} {r[2]:.2f}")
print(f"basis functions {nbas}, occupied orbitals {nocc}")
print(f"RHF energy: {mf.e_tot:.8f} hartree")
print(f"difference step: {step} bohr")
print("Terms of dE/dz for C2, hartree/bohr:")
names = ["core, basis motion", "core, operator derivative",
         "two-electron", "minus tr(W S^x)", "nuclear repulsion"]
for name, term in zip(names, sel):
    print(f"  {name}: {term:.7f}")
g_sel = gradient[atom_sel, axis_sel]
print(f"  total analytic: {g_sel:.7f}")
print(f"  finite difference: {numerical[atom_sel, axis_sel]:.7f}")
print(f"  total without overlap term: {g_sel - sel[3]:.7f}")
print(f"  Hellmann-Feynman part: {hellmann[atom_sel, axis_sel]:.7f}")
print(f"  basis-motion part: {g_sel - hellmann[atom_sel, axis_sel]:.7f}")
print(f"  tr(F dP/dz), numerical dP: {response_trace:.7f}")
factor = value("Hartree energy in eV") / (value("Bohr radius") * 1e10)
print(f"  total analytic: {g_sel * factor:.5f} eV/angstrom")
print("i, e_i (hartree), S^x_ii (1/bohr), -2 e_i S^x_ii (hartree/bohr)")
for i in range(nocc):
    s = dS_occ[i, i]
    print(f"  {i + 1} {eps[i]:.6f} {s:.7f} {-2 * eps[i] * s:.7f}")
print(f"largest |U_ai|: {np.max(np.abs(U_vo)):.5f} 1/bohr")
print(f"largest |F_ai|: {np.max(np.abs(F_vo)):.1e} hartree")
print("Gradient x and z: analytic; numerical (hartree/bohr)")
for a, name in enumerate(labels):
    g, n = gradient[a], numerical[a]
    print(f"  {name}: {g[0]:.7f} {g[2]:.7f}; {n[0]:.7f} {n[2]:.7f}")
print(f"largest |y component|: {np.max(np.abs(gradient[:, 1])):.1e} hartree/bohr")
print(f"largest analytic-numerical gap: {max_error:.1e} hartree/bohr")
print(f"largest net gradient component: {net:.1e} hartree/bohr")
print(f"largest torque component: {torque:.1e} hartree")
hf_sum = hellmann.sum(axis=0)
print(f"Hellmann-Feynman sum x, z: {hf_sum[0]:.6f} {hf_sum[2]:.6f} hartree/bohr")
for t, de, dgrad in zip(angles, energy_errors, gradient_errors):
    print(f"rotation {t:.0e} rad: energy error {de:.3e} hartree,")
    print(f"  gradient error norm {dgrad:.3e} hartree/bohr")
print(f"error ratios on halving: energy {energy_ratio:.3f}, "
      f"gradient {gradient_ratio:.3f} (no unit)")
print("all tests passed")
```

It prints:

```
C2H2, RHF/6-31G; coordinates x, y, z in bohr
C1: 0.00 0.00 0.00
C2: 0.00 0.00 2.30
H1: 0.30 0.00 -2.00
H2: 0.20 0.00 4.40
basis functions 22, occupied orbitals 7
RHF energy: -76.78686385 hartree
difference step: 0.005 bohr
Terms of dE/dz for C2, hartree/bohr:
  core, basis motion: 12.9714894
  core, operator derivative: 5.7048475
  two-electron: -12.0723060
  minus tr(W S^x): -0.8139327
  nuclear repulsion: -5.7851967
  total analytic: 0.0049015
  finite difference: 0.0049015
  total without overlap term: 0.8188341
  Hellmann-Feynman part: -0.0803492
  basis-motion part: 0.0852507
  tr(F dP/dz), numerical dP: -0.8139327
  total analytic: 0.25204 eV/angstrom
i, e_i (hartree), S^x_ii (1/bohr), -2 e_i S^x_ii (hartree/bohr)
  1 -11.254277 -0.0026727 -0.0601596
  2 -11.248493 -0.0011756 -0.0264485
  3 -1.027018 -0.2041716 -0.4193760
  4 -0.747289 -0.1339811 -0.2002451
  5 -0.662225 0.1459744 0.1933357
  6 -0.401173 -0.1882806 -0.1510662
  7 -0.400928 -0.1870322 -0.1499730
largest |U_ai|: 0.12972 1/bohr
largest |F_ai|: 9.8e-10 hartree
Gradient x and z: analytic; numerical (hartree/bohr)
  C1: -0.0108501 -0.0374405; -0.0108501 -0.0374405
  C2: -0.0080299 0.0049015; -0.0080299 0.0049015
  H1: 0.0092720 -0.0124557; 0.0092720 -0.0124557
  H2: 0.0096079 0.0449947; 0.0096079 0.0449947
largest |y component|: 7.8e-17 hartree/bohr
largest analytic-numerical gap: 4.4e-10 hartree/bohr
largest net gradient component: 8.9e-16 hartree/bohr
largest torque component: 2.6e-09 hartree
Hellmann-Feynman sum x, z: 0.000787 0.014930 hartree/bohr
rotation 4e-04 rad: energy error 1.422e-06 hartree,
  gradient error norm 6.289e-05 hartree/bohr
rotation 2e-04 rad: energy error 3.555e-07 hartree,
  gradient error norm 3.115e-05 hartree/bohr
error ratios on halving: energy 4.000, gradient 2.019 (no unit)
all tests passed
```
